# Two-photon fluorescence calibration of atomic oxygen against xenon: a numerical check

```python
# Two-photon fluorescence calibration of atomic oxygen against xenon.
# Result under test:
#   n_O = n_Xe (S_O/S_Xe)(sig_Xe/sig_O)(a_Xe/a_O)(C_Xe/C_O)
#         * (E_Xe lam_Xe / (E_O lam_O))^2 / f2(T)
# S: counts integrated over time and two-photon frequency; sig: two-photon
# cross section (cm^4, profile normalised in angular frequency);
# a: optical yield = branching/(1 + lifetime*quenching rate);
# C: filter transmission * detector efficiency; E: pulse energy;
# lam: laser wavelength; f2: Boltzmann fraction of the J=2 ground level.
import numpy as np
from scipy import constants as sc
from sympy.physics.quantum.cg import CG

pi = np.pi
c_cm = sc.c * 100
torr = sc.atm / 760


def cross_section(omega, M, hbar, eps0, c):
    return pi * omega**2 * M**2 / (2 * eps0**2 * c**2 * hbar**2)


# ---- Test: cross section from a three-level Schroedinger equation (a.u.)
levels = np.array([0.0, 1.7, 2.0])[:, None]
d1, d2, field0, width, beat = 1.0, 0.8, 0.02, 60.0, 0.03
D = np.array([[0, d1, 0], [d1, 0, d2], [0, d2, 0]], dtype=complex)
delta = np.linspace(-0.16, 0.16, 33)
omega_scan = (2.0 + delta) / 2


def envelope(t):
    return np.exp(-t**2 / (2 * width**2)) * np.cos(beat * t)


def schroedinger(t, psi):
    field = field0 * envelope(t) * np.cos(omega_scan * t)
    return -1j * (levels * psi - field * (D @ psi))


psi = np.zeros((3, delta.size), dtype=complex)
psi[0] = 1
h = 0.08
for step in range(6000):
    t = -240 + step * h
    k1 = schroedinger(t, psi)
    k2 = schroedinger(t + h / 2, psi + h / 2 * k1)
    k3 = schroedinger(t + h / 2, psi + h / 2 * k2)
    k4 = schroedinger(t + h, psi + h * k3)
    psi = psi + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
yield_tdse = np.sum(abs(psi[2])**2) * (delta[1] - delta[0])
eps_au, c_au = 1 / (4 * pi), 1 / sc.alpha
tt = np.linspace(-240, 240, 20001)
flux_au = eps_au * c_au * field0**2 * envelope(tt)**2 / 2 / 1.0
sig_au = cross_section(1.0, d1 * d2 / (1.7 - 1.0), 1.0, eps_au, c_au)
yield_formula = sig_au * np.sum(flux_au**2) * (tt[1] - tt[0])
# few-percent room: finite bandwidth changes the energy denominator
assert abs(yield_tdse / yield_formula - 1) < 0.02

# ---- Test: oxygen cross section summed over upper J' is the same for all J
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
spin1 = -1j * eps
LS = sum(np.kron(spin1[i], spin1[i]) for i in range(3))
val, vec = np.linalg.eigh(LS)
proj = {}
for J, ev in [(0, -2), (1, -1), (2, 1)]:
    v = vec[:, abs(val - ev) < 1e-8]
    assert v.shape[1] == 2 * J + 1
    proj[J] = v @ v.conj().T
magic = np.array([np.sqrt(2 / 3), 0, np.sqrt(1 / 3)])
side = np.array([1.0, 0, 0])


def oxygen_angular(M, view):
    big = np.kron(M, np.eye(3))
    rho = sum(P @ big @ proj[2] @ big @ P for P in proj.values())
    orb = np.einsum('isjs->ij', rho.reshape(3, 3, 3, 3))
    return 1.5 * (1 - (view @ orb @ view / np.trace(orb)).real)


side_O = []
for mix in np.linspace(0, pi, 361):
    a0, b0 = np.cos(mix), np.sin(mix)
    M = np.diag([a0 - b0, a0 - b0, a0 + 2 * b0])
    for J, P in proj.items():
        s = np.trace(P @ np.kron(M @ M, np.eye(3))).real / (2 * J + 1)
        assert abs(s - np.trace(M @ M) / 3) < 1e-10
    assert abs(oxygen_angular(M, magic) - 1) < 1e-10
    side_O.append(oxygen_angular(M, side))

# ---- Test: angular factor of xenon, J=0 -> J=2 (m=0) -> J=1
cg2 = {m: float(CG(1, m, 1, -m, 2, 0).doit())**2 for m in (-1, 0, 1)}


def xenon_angular(cos2):
    return 1.5 * (cg2[0] * (1 - cos2) + (cg2[1] + cg2[-1]) * (1 + cos2) / 2)


for cos2 in (0.0, 0.2, 1 / 3, 0.7, 1.0):
    assert abs(xenon_angular(cos2) - (1 - (3 * cos2 - 1) / 4)) < 1e-10

# ---- Worked example: inputs (rough typical values and chosen settings)
p_O2, T_O, p_Xe, T_Xe = 0.5, 400.0, 0.01, 300.0
O = dict(lam=225.6, line=844.6, tau=35e-9, b=1.0, k=9e-10, C=0.60 * 0.08,
         mass=16.0, T=T_O)
X = dict(lam=224.3, line=834.7, tau=41e-9, b=0.73, k=4e-10, C=0.50 * 0.09,
         mass=131.3, T=T_Xe)
sig_ratio = 1.9
E_O, E_X = 50e-6, 20e-6
S_O, S_X = 1600.0, 800.0
laser_width = 0.2
spot, pulse = 0.02, 5e-9
sigma_pi = 5e-19
gate = 200e-9
E_3s, A_3s = 9.5, 6e8
gain_length, sigma_photolysis = 1.0, 5e-24


def gas_density(p, T):
    return p * torr / (sc.k * T) * 1e-6


def fraction_J2(T):
    e = np.array([0.0, 158.0, 227.0]) * sc.h * c_cm / (sc.k * T)
    w = np.array([5, 3, 1]) * np.exp(-e)
    return w[0] / w.sum()


def optical_yield(s, n, kfactor=1.0):
    return s['b'] / (1 + s['tau'] * s['k'] * kfactor * n)


n_Xe = gas_density(p_Xe, T_Xe)
N_gas = gas_density(p_O2, T_O)


def oxygen_density(signal_ratio, eO, eX, T=T_O, kfactor=1.0, quencher=None):
    nq = gas_density(p_O2, T) if quencher is None else quencher
    a_ratio = optical_yield(X, n_Xe) / optical_yield(O, nq, kfactor)
    laser = (eX * X['lam'] / (eO * O['lam']))**2
    return (n_Xe * signal_ratio * sig_ratio * a_ratio * X['C'] / O['C']
            * laser / fraction_J2(T))


# Absolute size of the oxygen cross section: only the path through 3s
rate_unit = 3 * pi * sc.epsilon_0 * sc.hbar * sc.c**3
w_laser = 2 * pi * sc.c / (O['lam'] * 1e-9)
w_3s = E_3s * sc.e / sc.hbar
w_fluor = 2 * pi * sc.c / (O['line'] * 1e-9)
dip_low = np.sqrt(A_3s / 3 * rate_unit / w_3s**3)
dip_up = np.sqrt(rate_unit / O['tau'] / w_fluor**3)
M_path = dip_low * dip_up / (w_3s - w_laser)
O['sig'] = cross_section(w_laser, M_path, sc.hbar, sc.epsilon_0,
                         sc.c) / 3 * 1e8
X['sig'] = sig_ratio * O['sig']


def doppler(s, wavenumber):
    m = s['mass'] * sc.atomic_mass
    return wavenumber * np.sqrt(8 * np.log(2) * sc.k * s['T'] / (m * sc.c**2))


for s, nq in ((O, N_gas), (X, n_Xe)):
    s['dop'] = doppler(s, 2e7 / s['lam'])
    s['fwhm'] = np.hypot(s['dop'], laser_width)
    s['sd'] = s['fwhm'] * 2 * pi * c_cm / np.sqrt(8 * np.log(2))
    s['gamma'] = 1 / s['tau'] + s['k'] * nq
sd_t = pulse / np.sqrt(8 * np.log(2))


def axial_fluence(s, energy):
    return 2 * energy / (pi * spot**2) * s['lam'] * 1e-9 / (sc.h * sc.c)


# ---- Rate equations in time, radius and detuning
def simulate(s, density, energy, ionise):
    x, wx = np.polynomial.legendre.leggauss(16)
    u = 2 * spot**2 * (x + 1)
    area = pi * 2 * spot**2 * wx
    det = np.linspace(-5, 5, 25) * s['sd']
    prof = np.exp(-det**2 / (2 * s['sd']**2)) / (s['sd'] * np.sqrt(2 * pi))
    local = axial_fluence(s, energy) * np.exp(-2 * u / spot**2)[:, None]
    A_line = s['b'] / s['tau']

    def rhs(t, y):
        flux = local * np.exp(-t**2 / (2 * sd_t**2)) / (sd_t * np.sqrt(2 * pi))
        net = s['sig'] * prof * flux**2 * (y[0] - y[1])
        loss = (s['gamma'] + ionise * flux) * y[1]
        return np.array([-net, net - loss, A_line * y[1]])

    y = np.zeros((3, 16, 25))
    y[0] = 1
    dt = 0.25e-9
    out = []
    for step in range(2440):
        t = -10e-9 + step * dt
        q1 = rhs(t, y)
        q2 = rhs(t + dt / 2, y + dt / 2 * q1)
        q3 = rhs(t + dt / 2, y + dt / 2 * q2)
        q4 = rhs(t + dt, y + dt * q3)
        y = y + dt / 6 * (q1 + 2 * q2 + 2 * q3 + q4)
        if step + 1 in (int(round((gate + 10e-9) / dt)), 2440):
            total = np.sum(area[:, None] * y[2]) * (det[1] - det[0])
            out.append(density * s['C'] * total)
    return out


n_true = 3e14
n_J2 = n_true * fraction_J2(T_O)
gO, lowO = simulate(O, n_J2, E_O / 20, 0.0)
gX, lowX = simulate(X, n_Xe, E_X / 20, 0.0)
recovered = oxygen_density(lowO / lowX, E_O / 20, E_X / 20)
assert abs(recovered / n_true - 1) < 2e-3
gate_O, gate_X = 1 - gO / lowO, 1 - gX / lowX
assert abs(gate_O / np.exp(-O['gamma'] * gate) - 1) < 0.02
assert abs(gate_X / np.exp(-X['gamma'] * gate) - 1) < 0.02
fullO = simulate(O, n_J2, E_O, sigma_pi)[1]
fullX = simulate(X, n_Xe, E_X, sigma_pi)[1]
loss_O = 1 - fullO / (400 * lowO)
loss_X = 1 - fullX / (400 * lowX)
estimate_O = sigma_pi * axial_fluence(O, E_O) / 3
# the estimate ignores decay during the pulse, so it must lie a little high
assert 0.85 < loss_O / estimate_O < 1.0
bias = oxygen_density(fullO / fullX, E_O, E_X) / n_true - 1

# ---- Result and neglected effects for the example
n_O = oxygen_density(S_O / S_X, E_O, E_X)


def change(**kw):
    return 100 * (oxygen_density(S_O / S_X, E_O, E_X, **kw) / n_O - 1)


def excitation(s, energy):
    peak = 1 / (s['sd'] * np.sqrt(2 * pi))
    return (s['sig'] * peak * axial_fluence(s, energy)**2
            / (2 * sd_t * np.sqrt(pi)))


def gain_exponent(s, n, energy):
    width_hz = doppler(s, 1e7 / s['line']) * c_cm
    g_hz = 2 * np.sqrt(np.log(2) / pi) / width_hz
    stim = (s['line'] * 1e-7)**2 / (8 * pi) * s['b'] / s['tau'] * g_hz
    return stim * n * excitation(s, energy) * gain_length


print(f"Schroedinger yield / cross-section formula: "
      f"{yield_tdse / yield_formula:.4f}")
print(f"Oxygen gas: {p_O2} Torr, {T_O:.0f} K; xenon: {p_Xe} Torr, {T_Xe:.0f} K")
for name, s, e, S in (("O", O, E_O, S_O), ("Xe", X, E_X, S_X)):
    print(f"{name}: laser {s['lam']} nm, fluorescence {s['line']} nm")
    print(f"{name}: lifetime {s['tau']*1e9:.0f} ns, branching {s['b']:.2f}, "
          f"quenching coefficient {s['k']:.1e} cm3/s")
    print(f"{name}: pulse energy {e*1e6:.0f} uJ, signal {S:.0f} counts cm^-1, "
          f"sensitivity {s['C']:.4f}")
print("Filter transmission, detector efficiency: O 0.60, 0.08; Xe 0.50, 0.09")
print(f"Cross-section ratio Xe/O (rough input): {sig_ratio}")
print(f"Xenon density: {n_Xe:.3e} cm^-3")
print(f"Oxygen gas density: {N_gas:.3e} cm^-3")
print(f"O quenching rate: {O['k']*N_gas:.3e} s^-1")
print(f"Xe quenching rate: {X['k']*n_Xe:.3e} s^-1")
print(f"Total decay rates O, Xe: {O['gamma']:.3e}, {X['gamma']:.3e} s^-1")
print(f"Optical yields O, Xe: {optical_yield(O, N_gas):.4f}, "
      f"{optical_yield(X, n_Xe):.4f}")
print(f"Signal ratio O/Xe: {S_O/S_X:.3f}")
print(f"Yield ratio Xe/O: "
      f"{optical_yield(X, n_Xe)/optical_yield(O, N_gas):.4f}")
print(f"Sensitivity ratio Xe/O: {X['C']/O['C']:.4f}")
print(f"Laser factor: {(E_X*X['lam']/(E_O*O['lam']))**2:.4f}")
print(f"J=2 fraction at {T_O:.0f} K: {fraction_J2(T_O):.4f}")
print(f"Density in J=2: {n_O*fraction_J2(T_O):.3e} cm^-3")
print(f"RESULT oxygen atom density: {n_O:.3e} cm^-3 = {n_O*1e6:.3e} m^-3")
print(f"Oxygen atoms / all gas particles: {100*n_O/N_gas:.2f} %")
print(f"Rate-equation test, recovered/true density: {recovered/n_true:.5f}")
print(f"One-path O cross section (3s at {E_3s} eV, decay {A_3s:.0e} s^-1): "
      f"{O['sig']:.2e} cm^4")
print(f"Spot radius {spot*10:.1f} mm, pulse {pulse*1e9:.0f} ns, "
      f"two-photon laser width {laser_width} cm^-1")
print(f"Axial fluence O, Xe: {axial_fluence(O, E_O):.2e}, "
      f"{axial_fluence(X, E_X):.2e} photons/cm2")
print(f"Peak excited fraction O, Xe: {excitation(O, E_O):.2e}, "
      f"{excitation(X, E_X):.2e}")
print(f"Photoionisation cross section (rough, both): {sigma_pi:.0e} cm2")
print(f"Saturation and ionisation loss O, Xe: {100*loss_O:.2f}, "
      f"{100*loss_X:.2f} %")
print(f"Ionisation loss estimate for O: {100*estimate_O:.2f} %")
print(f"Resulting density bias: {100*bias:.2f} %")
print(f"Loss from {gate*1e9:.0f} ns gate O, Xe: {100*gate_O:.3f}, "
      f"{100*gate_X:.3f} %")
print(f"Doppler widths O, Xe: {O['dop']:.3f}, {X['dop']:.3f} cm^-1")
print(f"Total line widths without splitting O, Xe: {O['fwhm']:.3f}, {X['fwhm']:.3f} cm^-1")
print(f"Density factor from peak signals if lines were unsplit Gaussians: "
      f"{X['fwhm']/O['fwhm']:.3f}")
print(f"Side-view angular factor Xe: {xenon_angular(0.0):.3f}")
print(f"Side-view angular factor O, range: {min(side_O):.3f} to "
      f"{max(side_O):.3f}")
print(f"Magic angle: {np.degrees(np.arccos(magic[2])):.2f} deg")
print(f"Density change if gas is at 300 K, 500 K: {change(T=300.0):+.1f}, "
      f"{change(T=500.0):+.1f} %")
print(f"Density change if quenching grows as sqrt(T/300 K): "
      f"{change(kfactor=np.sqrt(T_O/300)):+.1f} %")
print(f"Density change if O atoms do not quench: "
      f"{change(quencher=N_gas-n_O):+.2f} %")
print(f"Diffraction-limited focus, change of squared-flux integral: "
      f"{100*((O['lam']/X['lam'])**2-1):.2f} %")
print(f"Gain exponent over {gain_length:.0f} cm O, Xe (without velocity selection and alignment, which raise it): "
      f"{gain_exponent(O, n_O*fraction_J2(T_O), E_O):.2f}, "
      f"{gain_exponent(X, n_Xe, E_X):.2f}")
made = 2 * sigma_photolysis * axial_fluence(O, E_O) * N_gas
print(f"O from photolysis (rough {sigma_photolysis:.0e} cm2) / O density: "
      f"{made/n_O:.1e}")
print("all good")
```

Printed output:

```
Schroedinger yield / cross-section formula: 1.0017
Oxygen gas: 0.5 Torr, 400 K; xenon: 0.01 Torr, 300 K
O: laser 225.6 nm, fluorescence 844.6 nm
O: lifetime 35 ns, branching 1.00, quenching coefficient 9.0e-10 cm3/s
O: pulse energy 50 uJ, signal 1600 counts cm^-1, sensitivity 0.0480
Xe: laser 224.3 nm, fluorescence 834.7 nm
Xe: lifetime 41 ns, branching 0.73, quenching coefficient 4.0e-10 cm3/s
Xe: pulse energy 20 uJ, signal 800 counts cm^-1, sensitivity 0.0450
Filter transmission, detector efficiency: O 0.60, 0.08; Xe 0.50, 0.09
Cross-section ratio Xe/O (rough input): 1.9
Xenon density: 3.219e+14 cm^-3
Oxygen gas density: 1.207e+16 cm^-3
O quenching rate: 1.086e+07 s^-1
Xe quenching rate: 1.288e+05 s^-1
Total decay rates O, Xe: 3.943e+07, 2.452e+07 s^-1
Optical yields O, Xe: 0.7245, 0.7262
Signal ratio O/Xe: 2.000
Yield ratio Xe/O: 1.0023
Sensitivity ratio Xe/O: 0.9375
Laser factor: 0.1582
J=2 fraction at 400 K: 0.7001
Density in J=2: 1.818e+14 cm^-3
RESULT oxygen atom density: 2.596e+14 cm^-3 = 2.596e+20 m^-3
Oxygen atoms / all gas particles: 2.15 %
Rate-equation test, recovered/true density: 1.00000
One-path O cross section (3s at 9.5 eV, decay 6e+08 s^-1): 1.21e-35 cm^4
Spot radius 0.2 mm, pulse 5 ns, two-photon laser width 0.2 cm^-1
Axial fluence O, Xe: 9.04e+16, 3.59e+16 photons/cm2
Peak excited fraction O, Xe: 1.75e-04, 8.88e-05
Photoionisation cross section (rough, both): 5e-19 cm2
Saturation and ionisation loss O, Xe: 1.38, 0.57 %
Ionisation loss estimate for O: 1.51 %
Resulting density bias: -0.82 %
Loss from 200 ns gate O, Xe: 0.038, 0.742 %
Doppler widths O, Xe: 0.317, 0.097 cm^-1
Total line widths without splitting O, Xe: 0.375, 0.222 cm^-1
Density factor from peak signals if lines were unsplit Gaussians: 0.592
Side-view angular factor Xe: 1.250
Side-view angular factor O, range: 0.894 to 1.144
Magic angle: 54.74 deg
Density change if gas is at 300 K, 500 K: +3.1, -1.8 %
Density change if quenching grows as sqrt(T/300 K): +4.3 %
Density change if O atoms do not quench: -0.59 %
Diffraction-limited focus, change of squared-flux integral: 1.16 %
Gain exponent over 1 cm O, Xe (without velocity selection and alignment, which raise it): 0.19, 0.34
O from photolysis (rough 5e-24 cm2) / O density: 4.2e-05
all good
```
